# Radial Bound States by Two-Sided Numerov Integration and Node Counting: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# RESULT UNDER TEST
# Radial bound states, u'' = [l(l+1)/r^2 + K (V-E)] u with K = 2 m/hbar^2, are found
# by outward and inward Numerov integration matched at the outermost classical turning
# point. The number of levels below E equals the nodes of the outward part plus one if
# the mismatch M = (u'/u)_out - (u'/u)_in is negative. Outward integration into the
# barrier amplifies errors; inward integration damps them.
# Grid: x = ln r, u = sqrt(r) y, y'' = g y, g = r^2 f + 1/4, f = u''/u. SI units.
# Example: Li 2s electron outside a frozen hydrogenic 1s^2 core, without exchange.
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre

C = sc.e**2 / (4 * np.pi * sc.epsilon_0)
K = 2 * sc.m_e / sc.hbar**2
a0 = sc.hbar**2 / (sc.m_e * C)
RYD = C / (2 * a0)
Z = 3
PM = 1e-12


# Core repulsion, by quadrature over the 1s density (lengths in a0/zeta).
def radial_density(s):
    return 4 * s**2 * np.exp(-2 * s)


def core_potential_numeric(s):
    inner = quad(radial_density, 0, s, epsabs=1e-12)[0] / s
    outer = quad(lambda t: radial_density(t) / t, s, 40, epsabs=1e-12)[0]
    return inner + outer


for s in (0.2, 1.0, 3.0):
    closed = (1 - (1 + s) * np.exp(-2 * s)) / s
    assert abs(core_potential_numeric(s) - closed) < 1e-9
repulsion = quad(lambda s: radial_density(s) * core_potential_numeric(s),
                 1e-10, 25, epsabs=1e-9)[0]
assert abs(repulsion - 5 / 8) < 1e-7
zeta = Z - 5 / 16
# Two-electron energy in units of 2 RYD, scanned to locate its minimum.
trial = np.linspace(2.5, 2.9, 4001)
core_energy = trial**2 - 2 * Z * trial + repulsion * trial
assert abs(trial[np.argmin(core_energy)] - zeta) < 2e-4


def v_li(r):
    return -C * (1 / r + 2 * (1 / r + zeta / a0) * np.exp(-2 * zeta * r / a0))


def v_hydrogenic(r):
    return -C * Z / r


def make_grid(h):
    return np.exp(np.arange(np.log(1e-5 * a0), np.log(150 * a0), h))


def recur(y, w, first, stop, direction):
    """Numerov recurrence: fills y[i+direction] for i = first, ..., before stop."""
    for i in range(first, stop, direction):
        y[i + direction] = ((12 - 10 * w[i]) * y[i]
                            - w[i - direction] * y[i - direction]) / w[i + direction]


def nuclear_start(r, l):
    q = r / a0
    return q**(l + 0.5) * (1 - Z * q / (l + 1))


def shoot(E, l, V, r, h, m=None, depth=45.0, flat_start=False):
    """One trial energy: matched function, mismatch, level count, Newton step."""
    f_r2 = l * (l + 1) + r**2 * K * (V(r) - E)
    g = f_r2 + 0.25
    if m is None:
        allowed = np.flatnonzero(f_r2 < 0)
        if len(allowed) == 0:
            return SimpleNamespace(levels_below=0, nodes=0, mismatch=np.nan)
        m = int(allowed[-1]) + 1
    action = h * np.cumsum(np.sqrt(g[m:]))
    last = m + min(int(np.searchsorted(action, depth)), len(action) - 1)
    w = (1 - h**2 * g / 12).tolist()
    out = [0.0] * len(r)
    out[0], out[1] = nuclear_start(r[:2], l).tolist()
    recur(out, w, 1, m, 1)
    inn = [0.0] * len(r)
    inn[last] = 1.0
    inn[last - 1] = 1.0 if flat_start else float(np.exp(h * np.sqrt(g[last])))
    recur(inn, w, last - 1, m, -1)
    y = np.array(out)
    y[m + 1:last + 1] = np.array(inn[m + 1:last + 1]) * out[m] / inn[m]
    residual = w[m - 1] * y[m - 1] + w[m + 1] * y[m + 1] - (12 - 10 * w[m]) * y[m]
    mismatch = -residual / (h * y[m])
    nodes = int(np.sum(y[:m] * y[1:m + 1] < 0))
    y = y / np.sqrt(h * np.sum(r**2 * y**2))
    return SimpleNamespace(y=y, m=m, last=last, nodes=nodes, mismatch=mismatch,
                           levels_below=nodes + int(mismatch < 0),
                           step=y[m]**2 * mismatch / K, f_r2=f_r2)


def find_level(n_nodes, l, V, r, h):
    lo, hi = -1.1 * Z**2 * RYD, -0.04 * RYD
    assert shoot(lo, l, V, r, h).levels_below == 0
    assert shoot(hi, l, V, r, h).levels_below > n_nodes
    bisections, newton = [], []
    while hi - lo > 0.02 * abs(hi):
        E = 0.5 * (lo + hi)
        s = shoot(E, l, V, r, h)
        bisections.append((E, s.nodes, s.mismatch, s.levels_below))
        if s.levels_below > n_nodes:
            hi = E
        else:
            lo = E
    bracket = (lo, hi)
    E = 0.5 * (lo + hi)
    for _ in range(30):
        s = shoot(E, l, V, r, h)
        newton.append((E, s.step))
        if abs(s.step) < 1e-11 * abs(E):
            E += s.step
            return E, shoot(E, l, V, r, h), bisections, newton, bracket
        if s.levels_below > n_nodes:
            hi = E
        else:
            lo = E
        E = E + s.step if lo < E + s.step < hi else 0.5 * (lo + hi)
    raise RuntimeError("energy iteration did not converge")


def diagonalize(l, V, size=40, lam=3.0):
    """Independent road: Laguerre basis, energies in J and mean radii in m."""
    t, wt = np.polynomial.legendre.leggauss(400)
    t, wt = 0.5 * (t + 1), 0.5 * wt
    s, ws = 120 * t**2, 240 * t * wt
    phi, dphi = [], []
    for k in range(size):
        p = eval_genlaguerre(k, 2 * l + 2, lam * s)
        dp = -eval_genlaguerre(k - 1, 2 * l + 3, lam * s) if k else 0 * s
        tail = np.exp(-lam * s / 2)
        b = s**(l + 1) * tail * p
        db = s**l * tail * ((l + 1 - lam * s / 2) * p + lam * s * dp)
        norm = np.sqrt(np.sum(ws * b**2))
        phi.append(b / norm)
        dphi.append(db / norm)
    phi, dphi = np.array(phi), np.array(dphi)
    H = (dphi * ws) @ dphi.T / (K * a0**2)
    H += (phi * ws * (l * (l + 1) / (K * a0**2 * s**2) + V(a0 * s))) @ phi.T
    S = (phi * ws) @ phi.T
    energies, vec = eigh(H / RYD, S)
    radii = np.einsum('ik,ij,jk->k', vec, (phi * ws * s) @ phi.T, vec)
    return energies * RYD, radii * a0


# Hydrogenic levels against the closed formula, and order of the energy error.
r_test = make_grid(0.01)
worst_h = 0.0
for n, l in ((1, 0), (2, 0), (2, 1), (3, 1), (3, 2)):
    E = find_level(n - l - 1, l, v_hydrogenic, r_test, 0.01)[0]
    worst_h = max(worst_h, abs(E / (-Z**2 * RYD / n**2) - 1))
assert worst_h < 1e-7
steps = (0.04, 0.02, 0.01)
errors = [abs(find_level(1, 0, v_hydrogenic, make_grid(q), q)[0]
              / (-Z**2 * RYD / 4) - 1) for q in steps]
ratios = [errors[0] / errors[1], errors[1] / errors[2]]
assert all(12 < q < 20 for q in ratios)

# Lithium: levels, mean radius and level counts against diagonalization.
h = 0.005
r = make_grid(h)
E2s, sol, bisections, newton, bracket = find_level(1, 0, v_li, r, h)
E2p = find_level(0, 1, v_li, r, h)[0]
basis_s, radii_s = diagonalize(0, v_li)
basis_p, radii_p = diagonalize(1, v_li)
assert abs(E2s / basis_s[1] - 1) < 1e-7
assert abs(E2p / basis_p[0] - 1) < 1e-7
mean_r = h * np.sum(r**3 * sol.y**2)
assert abs(mean_r / radii_s[1] - 1) < 1e-6
count_tests = 0
for l, levels in ((0, basis_s), (1, basis_p)):
    for E in -RYD * np.geomspace(9.5, 0.06, 40):
        assert shoot(E, l, v_li, r, h).levels_below == np.sum(levels < E)
        count_tests += 1

# Energy derivative of the mismatch at a fixed matching point, away from a level.
E_off = 1.05 * E2s
off = shoot(E_off, 0, v_li, r, h)
dE = 1e-5 * abs(E2s)
slope_fd = (shoot(E_off + dE, 0, v_li, r, h, m=off.m).mismatch
            - shoot(E_off - dE, 0, v_li, r, h, m=off.m).mismatch) / (2 * dE)
slope_formula = -K / off.y[off.m]**2
assert abs(slope_fd / slope_formula - 1) < 2e-3

# Outward integration through the barrier.
m, last, y = sol.m, sol.last, sol.y


def relative_error_outward(E):
    w = (1 - h**2 * (0.25 + r**2 * K * (v_li(r) - E)) / 12).tolist()
    out = [0.0] * (last + 1)
    out[0], out[1] = nuclear_start(r[:2], 0).tolist()
    recur(out, w, 1, last, 1)
    out = np.array(out) * y[m] / out[m]
    return out[m:] / y[m:last + 1] - 1


def cumulative(values):
    return h * np.concatenate(([0.0], np.cumsum(0.5 * (values[1:] + values[:-1]))))


probe = int(np.searchsorted(r, 1000 * PM))
inside = cumulative(r**2 * y**2)
barrier_integral = cumulative(inside[m:last + 1] / y[m:last + 1]**2)
offset = 1e-6 * abs(E2s)
err_up = relative_error_outward(E2s + offset)
err_down = relative_error_outward(E2s - offset)
predicted_up = -K * offset * barrier_integral[probe - m]
assert abs(err_up[probe - m] / predicted_up - 1) < 0.01
assert err_up[-1] < -1 and err_down[-1] > 1

# Kick one grid value at the turning point and continue outward.
kick = 1e-6
w_level = (1 - h**2 * (sol.f_r2 + 0.25) / 12).tolist()
kicked = y.tolist()
kicked[m] *= 1 + kick
recur(kicked, w_level, m, probe, 1)
gain = (kicked[probe] / y[probe] - 1) / kick
gain_formula = y[m] * y[m - 1] / h * cumulative(1 / y[m - 1:probe + 1]**2)[-1]
assert abs(gain / gain_formula - 1) < 0.02

# First grid radius at which the relative error exceeds one, for shrinking energy errors.
# At the converged energy it depends on the grid and on rounding in the run.
relative_offsets = (1e-4, 1e-6, 1e-8)
breakdown = []
for q in relative_offsets + (0.0,):
    err = relative_error_outward(E2s + q * abs(E2s))
    breakdown.append(m + int(np.flatnonzero(np.abs(err) > 1)[0]))
assert breakdown[0] < breakdown[1] < breakdown[2] < breakdown[3] < last
root_f = cumulative(np.sqrt(np.maximum(sol.f_r2, 0)))
growth = [2 * (root_f[breakdown[i + 1]] - root_f[breakdown[i]]) for i in (0, 1)]
assert all(abs(q / np.log(100) - 1) < 0.05 for q in growth)

# Inward integration: a wrong (flat) start at barrier depth S is damped as exp(-2S).
start_error = [abs(shoot(E2s, 0, v_li, r, h, m=m, depth=S, flat_start=True).mismatch
                   - sol.mismatch) for S in (4.0, 8.0)]
damping = np.log(start_error[0] / start_error[1])
assert abs(damping - 8) < 0.5

print(f"Bohr radius = {a0/PM:.4f} pm; Rydberg energy = {RYD:.6e} J")
print(f"core: Z = {Z}, repulsion factor = {repulsion:.6f}, zeta = {zeta:.4f}")
print(f"Li grid: h = {h}, points = {len(r)}, r = {r[0]/PM:.3e} to {r[-1]/PM:.1f} pm")
print(f"hydrogenic Z=3, five levels, h=0.01: worst relative error = {worst_h:.1e}")
for q, err in zip(steps, errors):
    print(f"  hydrogenic 2s: h = {q:.2f}, relative energy error = {err:.3e}")
print(f"  error ratios on halving h = {ratios[0]:.2f}, {ratios[1]:.2f}")
print("Li 2s bisection: E (J), outward nodes, r_m*M, levels below E")
for E, nodes, mis, below in bisections:
    print(f"  {E:.6e}  {nodes}  {mis:+.4f}  {below}")
print(f"bracket = {bracket[0]:.6e} to {bracket[1]:.6e} J")
print("Newton: E (J), correction (J)")
for E, step in newton:
    print(f"  {E:.12e}  {step:+.3e}")
print(f"E(2s) = {E2s:.9e} J = {E2s/sc.e:.6f} eV")
print(f"E(2s), Laguerre basis = {basis_s[1]:.9e} J")
print(f"E(2p) = {E2p:.9e} J = {E2p/sc.e:.6f} eV")
print(f"E(2p), Laguerre basis = {basis_p[0]:.9e} J")
print(f"2s matching radius = {r[m]/PM:.2f} pm; mean radius = {mean_r/PM:.3f} pm")
print(f"2s outward nodes = {sol.nodes}; level counts checked = {count_tests}")
print(f"d(r_m*M)/dE at 1.05 E(2s): difference = {slope_fd:.5e} /J")
print(f"d(r_m*M)/dE at 1.05 E(2s): formula = {slope_formula:.5e} /J")
print(f"barrier probe radius = {r[probe]/PM:.2f} pm; energy offset = {offset:.3e} J")
print(f"relative error at probe, E too high: run = {err_up[probe-m]:.5e}")
print(f"relative error at probe, E too high: formula = {predicted_up:.5e}")
print(f"relative error at probe, E too low: run = {err_down[probe-m]:.5e}")
print(f"gain of a kick at r_m: run = {gain:.4e}, formula = {gain_formula:.4e}")
for q, i in zip(relative_offsets, breakdown):
    print(f"breakdown radius, offset {q:.0e} |E| = {r[i]/PM:.1f} pm")
print(f"breakdown radius, converged E = {r[breakdown[3]]/PM:.1f} pm")
print(f"growth exponents = {growth[0]:.3f}, {growth[1]:.3f}; ln 100 = {np.log(100):.3f}")
print(f"flat inward start, S=4 and 8: errors of r_m*L_in = "
      f"{start_error[0]:.3e}, {start_error[1]:.3e}")
print(f"log of their ratio = {damping:.3f} (leading estimate 8)")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 159, in <module>
    E = find_level(n - l - 1, l, v_hydrogenic, r_test, 0.01)[0]
        ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 105, in find_level
    assert shoot(hi, l, V, r, h).levels_below > n_nodes
           ^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 86, in shoot
    recur(out, w, 1, m, 1)
  File "check.py", line 64, in recur
    - w[i - direction] * y[i - direction]) / w[i + direction]
                                             ~^^^^^^^^^^^^^^^
IndexError: list index out of range
```

The author's reading of the failure: The upper bracket energy was fixed at −0.04 Rydberg for every potential. For the bare Z = 3 nucleus the turning point then lies at 150 Bohr radii, exactly the grid edge, so no barrier was left for the inward integration and the index ran off the grid. The upper energy is now chosen for each potential (−0.5 Rydberg for the bare nucleus, still −0.04 for Li), and the program asserts that the turning point lies inside the grid. No tested quantity or tolerance has changed.

Diff:

```diff
@@ -79,4 +79,5 @@
             return SimpleNamespace(levels_below=0, nodes=0, mismatch=np.nan)
         m = int(allowed[-1]) + 1
+    assert m < len(r) - 3, "turning point must lie inside the grid"
     action = h * np.cumsum(np.sqrt(g[m:]))
     last = m + min(int(np.searchsorted(action, depth)), len(action) - 1)
@@ -100,6 +101,7 @@
 
 
-def find_level(n_nodes, l, V, r, h):
-    lo, hi = -1.1 * Z**2 * RYD, -0.04 * RYD
+def find_level(n_nodes, l, V, r, h, top):
+    """Level with n_nodes nodes; top is an energy above it whose barrier fits the grid."""
+    lo, hi = -1.1 * Z**2 * RYD, top
     assert shoot(lo, l, V, r, h).levels_below == 0
     assert shoot(hi, l, V, r, h).levels_below > n_nodes
@@ -154,12 +156,13 @@
 
 # Hydrogenic levels against the closed formula, and order of the energy error.
+top_h, top_li = -0.5 * RYD, -0.04 * RYD
 r_test = make_grid(0.01)
 worst_h = 0.0
 for n, l in ((1, 0), (2, 0), (2, 1), (3, 1), (3, 2)):
-    E = find_level(n - l - 1, l, v_hydrogenic, r_test, 0.01)[0]
+    E = find_level(n - l - 1, l, v_hydrogenic, r_test, 0.01, top_h)[0]
     worst_h = max(worst_h, abs(E / (-Z**2 * RYD / n**2) - 1))
 assert worst_h < 1e-7
 steps = (0.04, 0.02, 0.01)
-errors = [abs(find_level(1, 0, v_hydrogenic, make_grid(q), q)[0]
+errors = [abs(find_level(1, 0, v_hydrogenic, make_grid(q), q, top_h)[0]
               / (-Z**2 * RYD / 4) - 1) for q in steps]
 ratios = [errors[0] / errors[1], errors[1] / errors[2]]
@@ -169,6 +172,6 @@
 h = 0.005
 r = make_grid(h)
-E2s, sol, bisections, newton, bracket = find_level(1, 0, v_li, r, h)
-E2p = find_level(0, 1, v_li, r, h)[0]
+E2s, sol, bisections, newton, bracket = find_level(1, 0, v_li, r, h, top_li)
+E2p = find_level(0, 1, v_li, r, h, top_li)[0]
 basis_s, radii_s = diagonalize(0, v_li)
 basis_p, radii_p = diagonalize(1, v_li)
```

After the repair:

```
Bohr radius = 52.9177 pm; Rydberg energy = 2.179872e-18 J
core: Z = 3, repulsion factor = 0.625000, zeta = 2.6875
Li grid: h = 0.005, points = 3305, r = 5.292e-04 to 7909.4 pm
hydrogenic Z=3, five levels, h=0.01: worst relative error = 9.7e-10
  hydrogenic 2s: h = 0.04, relative energy error = 1.206e-07
  hydrogenic 2s: h = 0.02, relative energy error = 7.532e-09
  hydrogenic 2s: h = 0.01, relative energy error = 4.706e-10
  error ratios on halving h = 16.01, 16.00
Li 2s bisection: E (J), outward nodes, r_m*M, levels below E
  -1.083397e-17  0  +0.9898  0
  -5.460580e-18  0  +0.1330  0
  -2.773888e-18  1  +5.8197  1
  -1.430541e-18  1  +2.4353  1
  -7.588681e-19  1  -0.0918  2
  -1.094705e-18  1  +1.9783  1
  -9.267864e-19  1  +1.5169  1
  -8.428272e-19  1  +1.0282  1
  -8.008476e-19  1  +0.6051  1
  -7.798579e-19  1  +0.3048  1
  -7.693630e-19  1  +0.1229  1
bracket = -7.693630e-19 to -7.588681e-19 J
Newton: E (J), correction (J)
  -7.641155123581e-19  +9.796e-22
  -7.631358961254e-19  -2.369e-24
  -7.631382650509e-19  -1.274e-29
  -7.631382650637e-19  -5.799e-31
E(2s) = -7.631382651e-19 J = -4.763134 eV
E(2s), Laguerre basis = -7.631382651e-19 J
E(2p) = -5.489856778e-19 J = -3.426499 eV
E(2p), Laguerre basis = -5.489856778e-19 J
2s matching radius = 303.63 pm; mean radius = 228.580 pm
2s outward nodes = 1; level counts checked = 80
d(r_m*M)/dE at 1.05 E(2s): difference = -1.49375e+19 /J
d(r_m*M)/dE at 1.05 E(2s): formula = -1.49375e+19 /J
barrier probe radius = 1003.06 pm; energy offset = 7.631e-25 J
relative error at probe, E too high: run = -2.32740e-01
relative error at probe, E too high: formula = -2.32921e-01
relative error at probe, E too low: run = 2.32740e-01
gain of a kick at r_m: run = 2.9557e+06, formula = 2.9580e+06
breakdown radius, offset 1e-04 |E| = 833.6 pm
breakdown radius, offset 1e-06 |E| = 1081.2 pm
breakdown radius, offset 1e-08 |E| = 1320.6 pm
breakdown radius, converged E = 1818.6 pm
growth exponents = 4.572, 4.628; ln 100 = 4.605
flat inward start, S=4 and 8: errors of r_m*L_in = 1.271e-03, 3.869e-07
log of their ratio = 8.097 (leading estimate 8)
PASS
```
